# Removing the quadratic thickness error with an offset molecular-beam source: verification in Python

```python
"""
Thickness uniformity on a rotating wafer above a small, laterally offset source.

Result under test: for cosine emission, with the source axis parallel to the
wafer normal, the rotation-averaged thickness is
    t(r)/t(0) = S^2 (S+r^2) / ((S+r^2)^2 - 4 L^2 r^2)^(3/2),  S = h^2 + L^2,
and its r^2 term vanishes at L = h/sqrt(2), leaving -(20/27)(r/h)^4.
h: source-to-wafer-plane distance; L: offset from the rotation axis;
r: radius on the wafer; n: exponent of a cos^n emission law.
The direct side of each test uses vectors in space and numerical averages.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

PHI = 2 * np.pi * np.arange(256) / 256


def flux(r, phi, L, h, n=1.0, tilt=0.0, mfp=np.inf):
    """Arrivals per area and time for one emitted particle per time.
    The normalization is that of an untilted or tilted cos^n source."""
    vx = r * np.cos(phi) - L
    vy = r * np.sin(phi)
    vz = h
    dist = np.sqrt(vx**2 + vy**2 + vz**2)
    cos_source = (-np.sin(tilt) * vx + np.cos(tilt) * vz) / dist
    cos_wafer = vz / dist
    strength = (n + 1) / (2 * np.pi)
    return strength * cos_source**n * cos_wafer / dist**2 * np.exp(-dist / mfp)


def profile(r, L, h, **kw):
    """Rotation-averaged thickness relative to the wafer centre."""
    return np.mean(flux(r, PHI, L, h, **kw)) / flux(0.0, 0.0, L, h, **kw)


def closed_form(r, L, h):
    S = h**2 + L**2
    return S**2 * (S + r**2) / ((S + r**2)**2 - 4 * L**2 * r**2)**1.5


def quadratic_coefficient(L, **kw):
    """Coefficient of (r/h)^2 from numerical averages, with h = 1."""
    c1 = (profile(0.02, L, 1.0, **kw) - 1) / 0.02**2
    c2 = (profile(0.04, L, 1.0, **kw) - 1) / 0.04**2
    return (4 * c1 - c2) / 3


def disc_profile(r, L, h, a):
    """Uniform disc source of radius a, each element a cosine emitter."""
    nodes, weights = np.polynomial.legendre.leggauss(6)
    top = bottom = 0.0
    for u, w in zip((nodes + 1) / 2, weights / 2):
        s = a * np.sqrt(u)
        for angle in 2 * np.pi * np.arange(16) / 16:
            Ls = np.sqrt(L**2 + s**2 + 2 * L * s * np.cos(angle))
            top += w * np.mean(flux(r, PHI, Ls, h))
            bottom += w * flux(0.0, 0.0, Ls, h)
    return top / bottom


def thickness_range(L, h, R):
    values = [profile(r, L, h) for r in np.linspace(0, R, 101)]
    return max(values) - min(values)


def half_turn_excess(r, L, h):
    """Relative excess at a point that spends an added half turn on the
    source side, times total turns. The opposite point has a deficit."""
    angles = -np.pi / 2 + np.pi * (np.arange(2000) + 0.5) / 2000
    half = np.mean(flux(r, angles, L, h))
    full = np.mean(flux(r, PHI, L, h))
    return 0.5 * (half / full - 1)


# ---------------- tests in units of h = 1 ----------------
L0 = 1 / np.sqrt(2)

# All emitted particles cross the infinite wafer plane.
total = quad(lambda d: 2 * np.pi * d * flux(d, 0.0, 0.0, 1.0), 0, np.inf)[0]
assert abs(total - 1) < 1e-7

# Closed form against the direct azimuth average, also far from the optimum.
for L in (0.0, 0.3, L0, 1.2):
    for r in (0.1, 0.4, 0.9):
        assert abs(profile(r, L, 1.0) - closed_form(r, L, 1.0)) < 1e-11

# Quadratic coefficient and its zero, for cosine and sharper emission.
for n in (1.0, 1.5, 2.0, 3.0):
    p = (n + 3) / 2
    for L in (0.2, L0, 1.0):
        expected = p * (p * L**2 - 1) / (1 + L**2)**2
        assert abs(quadratic_coefficient(L, n=n) - expected) < 1e-4
    zero = brentq(lambda L: quadratic_coefficient(L, n=n), 0.3, 1.2)
    assert abs(zero - 1 / np.sqrt(p)) < 1e-4
zero_cosine = brentq(quadratic_coefficient, 0.3, 1.2)

# Remaining fourth-order coefficient and steady fall towards the edge.
q1 = (profile(0.05, L0, 1.0) - 1) / 0.05**4
q2 = (profile(0.10, L0, 1.0) - 1) / 0.10**4
quartic = (4 * q1 - q2) / 3
assert abs(quartic + 20 / 27) < 1e-3
fall = np.diff([profile(r, L0, 1.0) for r in np.linspace(0.02, 1.5, 60)])
assert np.all(fall < 0)

# Balance of radial curvature and slope in the unrotated flux pattern.
step = 1e-3
f_minus, f_mid, f_plus = [flux(0.0, 0.0, L0 + k * step, 1.0) for k in (-1, 0, 1)]
curvature = (f_plus - 2 * f_mid + f_minus) / step**2 / f_mid
slope_term = (f_plus - f_minus) / (2 * step) / L0 / f_mid
assert curvature > 1 and slope_term < -1
assert abs(curvature + slope_term) < 1e-4

# Centre flux relative to an on-axis source.
centre_ratio = flux(0.0, 0.0, L0, 1.0) / flux(0.0, 0.0, 0.0, 1.0)
assert abs(centre_ratio - 4 / 9) < 1e-12

# Offset of smallest thickness range on a finite wafer.
R_small = 0.05
best = minimize_scalar(lambda L: thickness_range(L, 1.0, R_small),
                       bounds=(L0, L0 + 0.003), method="bounded",
                       options={"xatol": 1e-8})
shift = (best.x**2 - 0.5) / R_small**2
range_gain = best.fun / thickness_range(L0, 1.0, R_small)
assert abs(shift / (5 / 12) - 1) < 0.03      # next order is O(R^2/h^2)
assert abs(range_gain / 0.25 - 1) < 0.03

# Source tilt towards the rotation axis.
for degrees in (1.0, 5.0, -3.0):
    beta = np.radians(degrees)
    expected = -(2 * np.sqrt(2) / 3) * np.tan(beta) / (1 + np.tan(beta) * L0)
    assert abs(quadratic_coefficient(L0, tilt=beta) - expected) < 1e-4

# Finite source size, leading order in a/h and r/h.
disc_shift = disc_profile(0.05, L0, 1.0, 0.05) - profile(0.05, L0, 1.0)
assert abs(disc_shift / (-(40 / 27) * 0.05**4) - 1) < 0.05

# An extra half turn, leading order in r/h.
expected = 4 * L0 * 0.02 / (np.pi * 1.5)
assert abs(half_turn_excess(0.02, L0, 1.0) / expected - 1) < 0.01

# ---------------- CdTe example: rough inputs ----------------
# The loss rate is set high: free evaporation at this wafer temperature is
# roughly ten times slower, and the thermal effect shrinks in proportion.
h_mm, R_mm, a_mm = 200.0, 38.0, 15.0
net_rate, loss_rate = 0.28, 0.02            # nm/s
film_nm, rpm = 2000.0, 10.0
lattice_nm, diameter_nm = 0.648, 0.5
T_wafer, T_source, T_gas = 570.0, 800.0, 300.0
E_loss_eV, delta_T = 1.9, 2.0
pressure_torr = 1e-6
mass_Cd, mass_Te = 112.41, 127.60          # atomic mass units
trial_n, tilt_deg, position_error = 1.5, 1.0, 2.0

L_mm = h_mm / np.sqrt(2)
edge = profile(R_mm, L_mm, h_mm)
edge_axis = profile(R_mm, 0.0, h_mm)
L_match = brentq(lambda L: profile(R_mm, L, h_mm) - 1, L_mm, 1.1 * L_mm)
range_zero = thickness_range(L_mm, h_mm, R_mm)
range_match = thickness_range(L_match, h_mm, R_mm)
assert range_match < 0.3 * range_zero
static = flux(R_mm, PHI, L_mm, h_mm) / flux(0.0, 0.0, L_mm, h_mm)

gross_rate = net_rate + loss_rate
arrival = gross_rate * 1e-9 * 4 / (lattice_nm * 1e-9)**3     # CdTe/m^2/s
emission = arrival / (flux(0.0, 0.0, L_mm, h_mm) * 1e6)      # CdTe/s
mass_kg = (mass_Cd + mass_Te) * const.atomic_mass
grams_hour = emission * mass_kg * 1e3 * 3600
radii, w = np.polynomial.legendre.leggauss(20)
radii = (radii + 1) * R_mm / 2
caught = sum(wi * R_mm / 2 * 2 * np.pi * ri * np.mean(flux(ri, PHI, L_mm, h_mm))
             for ri, wi in zip(radii, w))


def mean_free_path_mm(pressure_pa, temperature):
    area = np.pi * (diameter_nm * 1e-9)**2
    return 1e3 * const.k * temperature / (np.sqrt(2) * area * pressure_pa)


# Equilibrium pressure in the cell that supplies the needed effusion.
J = emission / (np.pi * (a_mm * 1e-3)**2)
p_Cd = J * np.sqrt(2 * np.pi * mass_Cd * const.atomic_mass * const.k * T_source)
p_Te2 = J / 2 * np.sqrt(2 * np.pi * 2 * mass_Te * const.atomic_mass
                        * const.k * T_source)
source_torr = (p_Cd + p_Te2) / const.torr
mfp_source = mean_free_path_mm(p_Cd + p_Te2, T_source)
mfp_chamber = mean_free_path_mm(pressure_torr * const.torr, T_gas)

# Changes of the edge thickness relative to the ideal model.
d_sharp = profile(R_mm, L_mm, h_mm, n=trial_n) - edge
d_disc = disc_profile(R_mm, L_mm, h_mm, a_mm) - edge
d_tilt = profile(R_mm, L_mm, h_mm, tilt=np.radians(tilt_deg)) - edge
d_offset = profile(R_mm, L_mm + position_error, h_mm) - edge
d_height = profile(R_mm, L_mm, h_mm + position_error) - edge
d_gas = profile(R_mm, L_mm, h_mm, mfp=mfp_chamber) - edge
turns = film_nm / net_rate * rpm / 60
d_turn = half_turn_excess(R_mm, L_mm, h_mm) / turns
kB_eV = const.k / const.e
loss_edge = loss_rate * np.exp(-E_loss_eV / kB_eV
                               * (1 / (T_wafer - delta_T) - 1 / T_wafer))
d_thermal = (loss_rate - loss_edge) / net_rate
amplification = gross_rate / net_rate

print("GENERAL RESULTS (h = 1)")
print(f"zero of quadratic term, L/h: {zero_cosine:.5f}")
print(f"fourth-order coefficient: {quartic:.4f}")
print(f"curvature term F''/F: {curvature:.4f}")
print(f"slope term F'/(rho F): {slope_term:.4f}")
print(f"centre flux / on-axis source flux: {centre_ratio:.4f}")
print(f"small wafer: (L^2-h^2/2)/R^2 at best: {shift:.4f}")
print(f"small wafer: best range / range at h/sqrt2: {range_gain:.4f}")
print("CdTe EXAMPLE, ROUGH INPUTS, LOSS SET HIGH FOR THIS WAFER TEMPERATURE")
print(f"height h: {h_mm:.0f} mm; wafer radius: {R_mm:.0f} mm")
print(f"source opening radius: {a_mm:.0f} mm")
print(f"net rate: {net_rate:.2f} nm/s; loss: {loss_rate:.2f} nm/s")
print(f"film: {film_nm:.0f} nm; rotation: {rpm:.0f} turns/min")
print(f"lattice constant: {lattice_nm:.3f} nm")
print(f"molecular diameter: {diameter_nm:.1f} nm")
print(f"wafer: {T_wafer:.0f} K; source: {T_source:.0f} K")
print(f"residual gas: {pressure_torr:.0e} Torr at {T_gas:.0f} K")
print(f"loss activation energy: {E_loss_eV:.1f} eV")
print("IDEAL MODEL")
print(f"offset h/sqrt2: {L_mm:.2f} mm")
for r in (10.0, 20.0, 30.0, R_mm):
    off = 100 * (profile(r, L_mm, h_mm) - 1)
    axis = 100 * (profile(r, 0.0, h_mm) - 1)
    print(f"r = {r:.0f} mm: offset {off:.4f} %, on-axis {axis:.3f} %")
print(f"edge, fourth-order estimate: {-2000/27*(R_mm/h_mm)**4:.4f} %")
print(f"edge error ratio on-axis/offset: {(edge_axis-1)/(edge-1):.1f}")
print(f"edge deficit in film, offset: {film_nm*(1-edge):.2f} nm")
print(f"edge deficit in film, on-axis: {film_nm*(1-edge_axis):.1f} nm")
print(f"unrotated edge flux / centre: {static.min():.3f} to {static.max():.3f}")
print(f"offset with edge = centre: {L_match:.2f} mm")
print(f"range at h/sqrt2: {100*range_zero:.4f} %")
print(f"range with edge = centre: {100*range_match:.4f} %")
print(f"arrival at centre: {arrival*1e-4:.3e} CdTe/(cm2 s)")
print(f"source consumption: {grams_hour:.2f} g/h")
print(f"fraction caught by wafer: {100*caught:.2f} %")
print("NEGLECTED EFFECTS: CHANGE AT WAFER EDGE")
print(f"emission exponent n = {trial_n:.1f}: {100*d_sharp:+.4f} %")
print(f"offset for that n: {h_mm/np.sqrt((trial_n+3)/2):.2f} mm")
print(f"finite source: {100*d_disc:+.4f} %")
print(f"source tilt {tilt_deg:.0f} degree inward: {100*d_tilt:+.4f} %")
print(f"offset error +{position_error:.0f} mm: {100*d_offset:+.4f} %")
print(f"height error +{position_error:.0f} mm: {100*d_height:+.4f} %")
print(f"total turns: {turns:.0f}; extra half turn, edge on source side: {100*d_turn:+.4f} %")
print(f"chamber mean free path: {mfp_chamber/1000:.1f} m")
print(f"residual-gas scattering: {100*d_gas:+.5f} %")
print(f"edge {delta_T:.0f} K cooler, less of the high assumed loss: {100*d_thermal:+.3f} %")
print(f"uniform loss multiplies flux error by: {amplification:.3f}")
print(f"source vapour pressure: {source_torr:.2e} Torr")
print(f"source mean free path: {mfp_source:.1f} mm")
print(f"mean free path / opening diameter: {mfp_source/(2*a_mm):.2f}")
print("every check passed")
```

It prints:

```
GENERAL RESULTS (h = 1)
zero of quadratic term, L/h: 0.70711
fourth-order coefficient: -0.7407
curvature term F''/F: 2.6667
slope term F'/(rho F): -2.6667
centre flux / on-axis source flux: 0.4444
small wafer: (L^2-h^2/2)/R^2 at best: 0.4166
small wafer: best range / range at h/sqrt2: 0.2498
CdTe EXAMPLE, ROUGH INPUTS, LOSS SET HIGH FOR THIS WAFER TEMPERATURE
height h: 200 mm; wafer radius: 38 mm
source opening radius: 15 mm
net rate: 0.28 nm/s; loss: 0.02 nm/s
film: 2000 nm; rotation: 10 turns/min
lattice constant: 0.648 nm
molecular diameter: 0.5 nm
wafer: 570 K; source: 800 K
residual gas: 1e-06 Torr at 300 K
loss activation energy: 1.9 eV
IDEAL MODEL
offset h/sqrt2: 141.42 mm
r = 10 mm: offset -0.0005 %, on-axis -0.498 %
r = 20 mm: offset -0.0074 %, on-axis -1.970 %
r = 30 mm: offset -0.0371 %, on-axis -4.353 %
r = 38 mm: offset -0.0948 %, on-axis -6.847 %
edge, fourth-order estimate: -0.0965 %
edge error ratio on-axis/offset: 72.2
edge deficit in film, offset: 1.90 nm
edge deficit in film, on-axis: 136.9 nm
unrotated edge flux / centre: 0.691 to 1.401
offset with edge = centre: 143.53 mm
range at h/sqrt2: 0.0948 %
range with edge = centre: 0.0234 %
arrival at centre: 4.410e+14 CdTe/(cm2 s)
source consumption: 1.79 g/h
fraction caught by wafer: 1.60 %
NEGLECTED EFFECTS: CHANGE AT WAFER EDGE
emission exponent n = 1.5: +0.4222 %
offset for that n: 133.33 mm
finite source: -0.0287 %
source tilt 1 degree inward: -0.0573 %
offset error +2 mm: +0.0900 %
height error +2 mm: -0.0592 %
total turns: 1190; extra half turn, edge on source side: +0.0093 %
chamber mean free path: 28.0 m
residual-gas scattering: +0.00488 %
edge 2 K cooler, less of the high assumed loss: +0.910 %
uniform loss multiplies flux error by: 1.071
source vapour pressure: 2.64e-03 Torr
source mean free path: 28.2 mm
mean free path / opening diameter: 0.94
every check passed
```
